# What fraction of implanted atoms lands within 10 nm of target?: a program that tests the result

```python
"""Lateral placement of implanted atoms.

Result under test: if the errors x and y are independent, Gaussian, of zero
mean and of equal standard deviation s, the chance of landing within a
distance R of the target is P = 1 - exp(-R^2 / (2 s^2)).
For s = 5 nm and R = 10 nm this is about 86 percent.
Lengths are in nm. Example: nitrogen in diamond, rough round parameters.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.special import erf, ndtr

NODES, WEIGHTS = np.polynomial.legendre.leggauss(160)


def integrate(function, low, high):
    """Gauss-Legendre integral of a function that accepts arrays."""
    points = 0.5 * (high - low) * NODES + 0.5 * (high + low)
    return 0.5 * (high - low) * np.sum(WEIGHTS * function(points))


def disc_by_strips(radius, sx, sy, offset=0.0, rho=0.0):
    """Cartesian integral of a two-axis Gaussian over a disc.

    offset: mean error along x; rho: correlation of the two errors.
    """
    def strip(angle):
        x = radius * np.sin(angle)
        half = radius * np.cos(angle)
        density = np.exp(-(x - offset)**2 / (2 * sx**2))
        density /= sx * np.sqrt(2 * np.pi)
        mean_y = rho * sy / sx * (x - offset)
        sd_y = sy * np.sqrt(1 - rho**2)
        inside = ndtr((half - mean_y) / sd_y) - ndtr((-half - mean_y) / sd_y)
        return density * inside * half
    return integrate(strip, -np.pi / 2, np.pi / 2)


def disc_formula(radius, s):
    return 1 - np.exp(-radius**2 / (2 * s**2))


# Inputs of the example
R = 10.0
s_beam, s_straggle = 4.0, 3.0
s = np.hypot(s_beam, s_straggle)
P = disc_formula(R, s)

# Main formula against the Cartesian integral, at several radii
for radius in (2.0, 5.0, 10.0, 17.0):
    assert abs(disc_by_strips(radius, s, s) - disc_formula(radius, s)) < 1e-10
assert round(100 * P) == 86

# Density of the radius and sensitivity to the width, by finite differences
step = 1e-3
ring_density = R / s**2 * np.exp(-R**2 / (2 * s**2))
slope_R = (disc_by_strips(R + step, s, s)
           - disc_by_strips(R - step, s, s)) / (2 * step)
assert abs(slope_R - ring_density) < 1e-7
sensitivity = -R**2 / s**3 * np.exp(-R**2 / (2 * s**2))
slope_s = (disc_by_strips(R, s + step, s + step)
           - disc_by_strips(R, s - step, s - step)) / (2 * step)
assert abs(slope_s - sensitivity) < 1e-7

# Inverse relations
R50 = s * np.sqrt(-2 * np.log(0.50))
R95 = s * np.sqrt(-2 * np.log(0.05))
s_needed = R / np.sqrt(-2 * np.log(0.05))
assert abs(disc_by_strips(R50, s, s) - 0.50) < 1e-10
assert abs(disc_by_strips(R95, s, s) - 0.95) < 1e-10
assert abs(disc_by_strips(R, s_needed, s_needed) - 0.95) < 1e-10

# Two misreadings of "5 nm"
P_fwhm = 1 - 2**(-4 * R**2 / s**2)
s_from_fwhm = s / (2 * np.sqrt(2 * np.log(2)))
assert abs(disc_by_strips(R, s_from_fwhm, s_from_fwhm) - P_fwhm) < 1e-10
P_radial = 1 - np.exp(-R**2 / s**2)
s_from_rms = s / np.sqrt(2)
assert abs(disc_by_strips(R, s_from_rms, s_from_rms) - P_radial) < 1e-10


def smeared(profile, edge):
    """Straggle added to a round beam; profile is the density of its radius."""
    def integrand(shifts):
        hits = [disc_by_strips(R, s_straggle, s_straggle, b) for b in shifts]
        return profile(shifts) * np.array(hits)
    return integrate(integrand, 0.0, edge)


# Addition of variances, by explicit smearing of a Gaussian beam
P_smeared = smeared(
    lambda b: b / s_beam**2 * np.exp(-b**2 / (2 * s_beam**2)), 10 * s_beam)
assert abs(P_smeared - P) < 1e-9

# Uniform round aperture with the same variance per axis as the beam
aperture = 2 * s_beam
aperture_variance = integrate(lambda b: b**2 / 2 * 2 * b / aperture**2,
                              0.0, aperture)
assert abs(aperture_variance - s_beam**2) < 1e-10
P_aperture = smeared(lambda b: 2 * b / aperture**2, aperture)

# Random landings: beam error plus straggle, one million atoms
rng = np.random.default_rng(12345)
count = 1_000_000
straggle = rng.normal(0, s_straggle, (2, count))
x, y = rng.normal(0, s_beam, (2, count)) + straggle
hit = x**2 + y**2 <= R**2
P_random = hit.mean()
assert abs(P_random - P) < 0.002       # over five standard errors

P_axis = erf(R / (s * np.sqrt(2)))
P_square = P_axis**2
assert abs(np.mean(np.abs(x) <= R) - P_axis) < 0.002
assert abs(np.mean((np.abs(x) <= R) & (np.abs(y) <= R)) - P_square) < 0.002
assert P < P_square

batch = 100
batch_mean = batch * P
batch_sd = np.sqrt(batch * P * (1 - P))
batch_counts = hit.reshape(-1, batch).sum(axis=1)
assert abs(batch_counts.std() / batch_sd - 1) < 0.04   # 10000 batches

beam_r = aperture * np.sqrt(rng.random(count))
beam_angle = 2 * np.pi * rng.random(count)
xa = beam_r * np.cos(beam_angle) + straggle[0]
ya = beam_r * np.sin(beam_angle) + straggle[1]
assert abs(np.mean(xa**2 + ya**2 <= R**2) - P_aperture) < 0.002

# Distance in three dimensions, measured from the mean depth
s_depth = 4.0
P_sphere = integrate(
    lambda z: np.exp(-z**2 / (2 * s_depth**2)) / (s_depth * np.sqrt(2 * np.pi))
    * disc_formula(np.sqrt(R**2 - z**2), s), -R, R)
z = rng.normal(0, s_depth, count)
assert abs(np.mean(x**2 + y**2 + z**2 <= R**2) - P_sphere) < 0.002

# Other departures from the ideal case
offset = 3.0
P_offset = disc_by_strips(R, s, s, offset)
assert abs(np.mean((x + offset)**2 + y**2 <= R**2) - P_offset) < 0.002
sx, sy = 4.0, 6.0
P_unequal = disc_by_strips(R, sx, sy)
rho = 0.5
P_correlated = disc_by_strips(R, s, s, rho=rho)
wide, narrow = s * np.sqrt(1 + rho), s * np.sqrt(1 - rho)
assert abs(P_correlated - disc_by_strips(R, wide, narrow)) < 1e-9
tail_fraction, s_tail = 0.05, 10.0
P_tail = ((1 - tail_fraction) * disc_by_strips(R, s, s)
          + tail_fraction * disc_by_strips(R, s_tail, s_tail))
s_anneal = 1.0
s_after = np.hypot(s, s_anneal)
P_anneal = disc_by_strips(R, s_after, s_after)
bond = 0.15
P_bond = disc_by_strips(R, s, s, bond)

# Rough number of thermal hops of substitutional nitrogen in the anneal
barrier, attempts, temperature, hours = 5.0, 1e13, 1100.0, 2.0
kT = boltzmann * temperature / charge
hops = attempts * np.exp(-barrier / kT) * hours * 3600
assert hops < 1e-3

# Centre creation is a separate matter from placement
creation = 0.02
centre_inside = creation * P


def show(label, value, unit="", form=".2f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Beam placement width per axis", s_beam, "nm")
show("Lateral straggle per axis", s_straggle, "nm")
show("Combined standard deviation s", s, "nm")
show("Target radius R", R, "nm")
show("Exponent R^2/(2 s^2)", R**2 / (2 * s**2), "", ".4f")
show("Chance outside R", 100 * (1 - P), "%")
show("Chance within R, formula", 100 * P, "%")
show("Chance within R, strip integral", 100 * disc_by_strips(R, s, s), "%")
show("Chance within R, random landings", 100 * P_random, "%")
show("One axis within +-R", 100 * P_axis, "%")
show("Both axes within +-R (square)", 100 * P_square, "%")
show("Median radius", R50, "nm")
show("Radius holding 95 %", R95, "nm")
show("s needed for 95 % within R", s_needed, "nm")
show("Change of chance per nm of s", 100 * sensitivity, "points/nm")
show("If 5 nm were a full width at half maximum", 100 * P_fwhm, "%", ".4f")
show("If 5 nm were the rms radial error", 100 * P_radial, "%")
show("Atoms in a batch", batch, "", "d")
show("Mean number within R per batch", batch_mean, "atoms")
show("Standard deviation of that number", batch_sd, "atoms")
show("Aiming offset", offset, "nm")
show("Chance with offset", 100 * P_offset, "%")
print(f"Unequal widths: {sx:.1f} and {sy:.1f} nm")
show("Chance with unequal widths", 100 * P_unequal, "%")
show("Correlation of the axes", rho)
show("Chance with correlation", 100 * P_correlated, "%")
show("Uniform aperture radius", aperture, "nm")
show("Chance with uniform aperture", 100 * P_aperture, "%")
show("Fraction of atoms in wide tail", 100 * tail_fraction, "%")
show("Width of tail per axis", s_tail, "nm")
show("Chance with wide tail", 100 * P_tail, "%")
show("Depth straggle", s_depth, "nm")
show("Chance within R in three dimensions", 100 * P_sphere, "%")
show("Assumed anneal spread per axis", s_anneal, "nm")
show("Chance with anneal spread", 100 * P_anneal, "%")
show("Rough bond length", bond, "nm")
show("Change of chance from bond shift", 100 * (P_bond - P), "points", ".4f")
show("Rough hop barrier", barrier, "eV")
show("Attempt rate", attempts, "1/s", ".1e")
show("Anneal temperature", temperature, "K", ".0f")
show("Anneal time", hours, "h")
show("Thermal energy kT", kT, "eV", ".4f")
show("Thermal hops per atom in anneal", hops, "", ".1e")
show("Rough centre creation yield", 100 * creation, "%")
show("Centres within R per implanted atom", 100 * centre_inside, "%")
print("success")
```

Printed output:

```
Beam placement width per axis: 4.00 nm
Lateral straggle per axis: 3.00 nm
Combined standard deviation s: 5.00 nm
Target radius R: 10.00 nm
Exponent R^2/(2 s^2): 2.0000
Chance outside R: 13.53 %
Chance within R, formula: 86.47 %
Chance within R, strip integral: 86.47 %
Chance within R, random landings: 86.40 %
One axis within +-R: 95.45 %
Both axes within +-R (square): 91.11 %
Median radius: 5.89 nm
Radius holding 95 %: 12.24 nm
s needed for 95 % within R: 4.09 nm
Change of chance per nm of s: -10.83 points/nm
If 5 nm were a full width at half maximum: 99.9985 %
If 5 nm were the rms radial error: 98.17 %
Atoms in a batch: 100
Mean number within R per batch: 86.47 atoms
Standard deviation of that number: 3.42 atoms
Aiming offset: 3.00 nm
Chance with offset: 81.60 %
Unequal widths: 4.0 and 6.0 nm
Chance with unequal widths: 85.39 %
Correlation of the axes: 0.50
Chance with correlation: 86.25 %
Uniform aperture radius: 8.00 nm
Chance with uniform aperture: 87.63 %
Fraction of atoms in wide tail: 5.00 %
Width of tail per axis: 10.00 nm
Chance with wide tail: 84.11 %
Depth straggle: 4.00 nm
Chance within R in three dimensions: 79.22 %
Assumed anneal spread per axis: 1.00 nm
Chance with anneal spread: 85.38 %
Rough bond length: 0.15 nm
Change of chance from bond shift: -0.0122 points
Rough hop barrier: 5.00 eV
Attempt rate: 1.0e+13 1/s
Anneal temperature: 1100 K
Anneal time: 2.00 h
Thermal energy kT: 0.0948 eV
Thermal hops per atom in anneal: 8.9e-07
Rough centre creation yield: 2.00 %
Centres within R per implanted atom: 1.73 %
success
```
